**Hückel levels of a methyl carbon capping a lithium triangle**

The program tests the stabilisation per electron \(D=\sqrt{x^2+3b^2}-x\), with \(x=\Delta/2-t\), where \(\Delta\) is the lithium orbital energy minus the carbon orbital energy, and \(-b\) and \(-t\) are the C–Li and Li–Li resonance integrals. It asserts that the derived levels, populations, bond orders, energy balance and slope \(dD/dt\) agree with numerical diagonalization of the four-orbital matrix for 200 random parameter sets. It also asserts that \(D=\sqrt3\,b\) holds at \(t=0\) with zero gap and at \(\Delta=2t\), and that it fails at \(t=0\) with a gap of 6 eV. Further assertions cover unequal contacts, the crossing of the empty levels and a tetramer in which each lithium has one shared orbital. For \(\Delta=6\) eV, \(b=1.5\) eV and \(t=0.5\) eV the output gives \(D=1.106\) eV, with 1.69 of the two electrons on carbon. Mixing of hybrids on the same lithium changes the mean stabilisation little, to 1.122 eV. An estimate of orbital overlap lowers \(D\) to 0.150 eV, and a point-charge estimate gives \(-3.92\) eV per methyllithium unit, so \(D\) is a model orbital energy and not a bond energy.

## Program and output

```python
"""Hueckel model of a methyl carbon capping a lithium triangle.

Result under test: with carbon energy a_c, lithium energy a_l = a_c + gap,
C-Li resonance -b and Li-Li resonance -t (b > 0, t >= 0), the lowest level is
    E = a_c - D,   D = sqrt(x^2 + 3 b^2) - x,   x = (gap - 2 t)/2.
D equals sqrt(3) b at t = 0 only if gap = 0 as well.
Two electrons occupy the lowest level. Energies are in eV.
The derived formulas are compared with diagonalization of explicit matrices.
"""
import numpy as np
from scipy.linalg import eigh
from scipy import constants as const


def cap_matrix(a_c, a_l, b, t):
    """Orbital order: carbon, Li1, Li2, Li3; b is a number or three numbers."""
    h = np.full((4, 4), -float(t))
    np.fill_diagonal(h, [a_c, a_l, a_l, a_l])
    h[0, 1:] = h[1:, 0] = -np.asarray(b)
    return h


def numeric_depth(gap, b, t):
    """Depth of the lowest level below the carbon energy, by diagonalization."""
    return -np.linalg.eigvalsh(cap_matrix(0.0, gap, b, t))[0]


def formula_depth(gap, b, t):
    x = gap / 2 - t
    return np.hypot(x, np.sqrt(3) * b) - x


# --- Levels, populations, bond orders and energy balance, random parameters
rng = np.random.default_rng(4)
for _ in range(200):
    a_c, gap = rng.uniform(-12, -3), rng.uniform(-5, 9)
    b, t = rng.uniform(0.2, 3), rng.uniform(0, 2)
    a_l = a_c + gap
    levels, vectors = np.linalg.eigh(cap_matrix(a_c, a_l, b, t))
    x = gap / 2 - t
    r = np.sqrt(x**2 + 3 * b**2)
    mean = (a_c + a_l) / 2 - t
    predicted = np.sort([mean - r, mean + r, a_l + t, a_l + t])
    assert np.allclose(levels, predicted, atol=1e-10)
    assert abs(levels[0] - (mean - r)) < 1e-10
    density = 2 * np.outer(vectors[:, 0], vectors[:, 0])
    n_li = 1 - x / r
    assert abs(density[0, 0] - (1 + x / r)) < 1e-10
    assert np.allclose(density[0, 1:], b / r, atol=1e-10)
    assert abs(density[1, 2] - n_li / 3) < 1e-10
    balance = 6 * b * density[0, 1] + 6 * t * density[1, 2] - n_li * gap
    assert abs(balance - 2 * (a_c - levels[0])) < 1e-9
    step = 1e-4
    slope = (numeric_depth(gap, b, t + step)
             - numeric_depth(gap, b, t - step)) / (2 * step)
    assert abs(slope - n_li) < 1e-6
    # Gain from neutral methyl plus a triangle holding one electron
    triangle = np.linalg.eigvalsh(cap_matrix(a_c, a_l, b, t)[1:, 1:])[0]
    assert abs(a_c + triangle - 2 * levels[0] - 2 * r) < 1e-9
    # Unequal contacts without Li-Li resonance
    contacts = rng.uniform(0.2, 2, 3)
    root = np.sqrt(gap**2 / 4 + np.sum(contacts**2)) - gap / 2
    assert abs(numeric_depth(gap, contacts, 0) - root) < 1e-10

# --- Limits, and the condition for the root-three result
assert abs(numeric_depth(0, 1.5, 0) - np.sqrt(3) * 1.5) < 1e-12
assert abs(numeric_depth(6, 1.5, 0) - np.sqrt(3) * 1.5) > 1.0
assert abs(numeric_depth(1.4, 1.5, 0.7) - np.sqrt(3) * 1.5) < 1e-12
assert abs(numeric_depth(0, 1.5, 0.7)
           - (0.7 + np.sqrt(0.7**2 + 3 * 1.5**2))) < 1e-12
assert abs(numeric_depth(300, 1.5, 0) / (3 * 1.5**2 / 300) - 1) < 1e-3


def single_contact_depth(gap, b):
    return -np.linalg.eigvalsh(np.array([[0, -b], [-b, gap]]))[0]


ratios = np.array([numeric_depth(g, 1.0, 0) / single_contact_depth(g, 1.0)
                   for g in (0, 0.5, 1, 2, 4, 8, 16, 100)])
assert abs(ratios[0] - np.sqrt(3)) < 1e-12
assert np.all(np.diff(ratios) > 0) and abs(ratios[-1] - 3) < 1e-3

# --- Example: round parameters
a_c, a_l, b, t = -10.0, -4.0, 1.5, 0.5
gap = a_l - a_c
levels, vectors = np.linalg.eigh(cap_matrix(a_c, a_l, b, t))
density = 2 * np.outer(vectors[:, 0], vectors[:, 0])
depth = a_c - levels[0]
assert abs(depth - formula_depth(gap, b, t)) < 1e-10
n_c = density[0, 0]
n_li = 2 - n_c
x = gap / 2 - t
r = np.sqrt(x**2 + 3 * b**2)

# --- Crossing of the empty symmetric level and the degenerate pair
t_cross = (np.sqrt(gap**2 + 4 * b**2) - gap) / 2
at_cross = np.linalg.eigvalsh(cap_matrix(a_c, a_l, b, t_cross))
below = np.linalg.eigvalsh(cap_matrix(a_c, a_l, b, 0.8 * t_cross))
above = np.linalg.eigvalsh(cap_matrix(a_c, a_l, b, 1.2 * t_cross))
assert np.ptp(at_cross[1:]) < 1e-10
assert abs(below[1] - below[2]) < 1e-10 and below[3] - below[2] > 1e-3
assert abs(above[2] - above[3]) < 1e-10 and above[2] - above[1] > 1e-3

# --- One orbital per lithium shared by three faces, equal energies, t = 0
shared = np.zeros((8, 8))
shared[:4, 4:] = shared[4:, :4] = -b * (np.ones((4, 4)) - np.eye(4))
shared_depth = -np.mean(np.linalg.eigvalsh(shared)[:4])
assert abs(shared_depth - 1.5 * b) < 1e-12

# --- Tetramer with four sp3 hybrids per lithium, mixed on each atom
sp_split = 2.0
on_atom = -sp_split / 4
tetramer = np.zeros((20, 20))


def hybrid(atom, face):
    """Hybrid of a lithium toward a face; face == atom is the outward one."""
    return 4 + 4 * atom + face


for k in range(4):
    tetramer[k, k] = a_c
    for j in range(4):
        tetramer[hybrid(j, k), hybrid(j, k)] = a_l
        for other in range(4):
            if other != k:
                tetramer[hybrid(j, k), hybrid(j, other)] = on_atom
            if j != k and other != k and other != j:
                tetramer[hybrid(j, k), hybrid(other, k)] = -t
        if j != k:
            tetramer[k, hybrid(j, k)] = tetramer[hybrid(j, k), k] = -b
assert np.allclose(tetramer, tetramer.T)
# The hybrid block of one atom must return one s and three p energies
atom_levels = np.linalg.eigvalsh(tetramer[4:8, 4:8])
assert np.allclose(np.diff(atom_levels), [sp_split, 0, 0], atol=1e-10)
tet_levels = np.linalg.eigvalsh(tetramer)
tet_depth = a_c - np.mean(tet_levels[:4])
tet_split = tet_levels[1] - tet_levels[0]
assert np.ptp(tet_levels[1:4]) < 1e-10 and tet_levels[4] - tet_levels[3] > 1

# --- Overlap from the Wolfsberg-Helmholz relation, same reduced resonance
wh_factor = 1.75
s_cl = -b / ((wh_factor - 1) * (a_c + a_l) / 2)
s_ll = -t / ((wh_factor - 1) * a_l)
overlap = -cap_matrix(-1.0, -1.0, s_cl, s_ll)
overlap = np.abs(overlap)
site = np.diag(cap_matrix(a_c, a_l, b, t))
site_mean = (site[:, None] + site[None, :]) / 2
h_overlap = wh_factor * overlap * site_mean
np.fill_diagonal(h_overlap, site)
off = ~np.eye(4, dtype=bool)
assert np.allclose((h_overlap - overlap * site_mean)[off],
                   cap_matrix(a_c, a_l, b, t)[off])
overlap_depth = a_c - eigh(h_overlap, overlap, eigvals_only=True)[0]

# --- Point charges: -q on each carbon, +q on each lithium of the tetramer
r_cl, r_ll = 0.23, 0.25
charge = n_c - 1
axes = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
li_radius = r_ll / np.sqrt(8 / 3)
c_radius = li_radius / 3 + np.sqrt(r_cl**2 - 8 * li_radius**2 / 9)
points = np.vstack([li_radius * axes, -c_radius * axes])
charges = np.repeat([charge, -charge], 4)
assert abs(np.linalg.norm(points[0] - points[1]) - r_ll) < 1e-12
assert abs(np.linalg.norm(points[0] - points[5]) - r_cl) < 1e-12
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
electro = sum(coulomb * charges[i] * charges[j]
              / np.linalg.norm(points[i] - points[j])
              for i in range(8) for j in range(i)) / 4

to_kj = const.e * const.N_A / 1000
print(f"carbon orbital energy: {a_c:.1f} eV")
print(f"lithium orbital energy: {a_l:.1f} eV")
print(f"gap Delta: {gap:.1f} eV")
print(f"C-Li resonance strength b: {b:.2f} eV")
print(f"Li-Li resonance strength t: {t:.2f} eV")
print(f"half gap x after Li-Li resonance: {x:.3f} eV")
print(f"symmetric coupling sqrt(3) b: {np.sqrt(3)*b:.4f} eV")
print(f"root R: {r:.4f} eV")
print("four levels:", " ".join(f"{v:.4f}" for v in levels), "eV")
print(f"stabilisation D per electron: {depth:.4f} eV")
print(f"stabilisation D per electron: {depth*to_kj:.1f} kJ/mol")
print(f"stabilisation 2D of the pair: {2*depth:.4f} eV")
print(f"gain 2R from neutral fragments: {2*r:.4f} eV")
print(f"carbon population: {n_c:.4f} electrons")
print(f"total lithium population: {n_li:.4f} electrons")
print(f"C-Li bond order: {density[0, 1]:.4f} (no unit)")
print(f"Li-Li bond order: {density[1, 2]:.4f} (no unit)")
print(f"C-Li resonance gain of the pair: {6*b*density[0, 1]:.4f} eV")
print(f"Li-Li resonance gain of the pair: {6*t*density[1, 2]:.4f} eV")
print(f"cost of moving charge to lithium: {n_li*gap:.4f} eV")
print(f"D with t = 0, same gap: {numeric_depth(gap, b, 0):.4f} eV")
print(f"D with t = 0, zero gap: {numeric_depth(0, b, 0):.4f} eV")
print(f"D with t kept, zero gap: {numeric_depth(0, b, t):.4f} eV")
print(f"D of one C-Li contact, same gap: {single_contact_depth(gap, b):.4f} eV")
three_to_one = numeric_depth(gap, b, 0) / single_contact_depth(gap, b)
print(f"three contacts over one, t = 0: {three_to_one:.3f} (no unit)")
print(f"large-gap estimate 3b^2/Delta: {3*b**2/gap:.4f} eV")
print(f"t at crossing of empty levels: {t_cross:.4f} eV")
print(f"shared Li orbital, zero gap, t = 0, mean D: {shared_depth:.4f} eV")
print(f"lithium s-p splitting used: {sp_split:.1f} eV")
print(f"on-atom hybrid coupling: {on_atom:.2f} eV")
print(f"tetramer with hybrid mixing, mean D: {tet_depth:.4f} eV")
print(f"tetramer splitting of filled levels: {tet_split:.4f} eV")
print(f"Wolfsberg-Helmholz factor: {wh_factor:.2f} (no unit)")
print(f"C-Li overlap estimate: {s_cl:.3f} (no unit)")
print(f"Li-Li overlap estimate: {s_ll:.3f} (no unit)")
print(f"D with overlap included: {overlap_depth:.4f} eV")
print(f"D with gap lowered by 2 eV: {numeric_depth(gap-2, b, t):.4f} eV")
print(f"D with gap raised by 2 eV: {numeric_depth(gap+2, b, t):.4f} eV")
print(f"rough C-Li distance: {r_cl:.2f} nm")
print(f"rough Li-Li distance: {r_ll:.2f} nm")
print(f"charge moved to each carbon: {charge:.4f} e")
print(f"point-charge energy per methyllithium unit: {electro:.2f} eV")
print("success")
```

Printed output:

```
carbon orbital energy: -10.0 eV
lithium orbital energy: -4.0 eV
gap Delta: 6.0 eV
C-Li resonance strength b: 1.50 eV
Li-Li resonance strength t: 0.50 eV
half gap x after Li-Li resonance: 2.500 eV
symmetric coupling sqrt(3) b: 2.5981 eV
root R: 3.6056 eV
four levels: -11.1056 -3.8944 -3.5000 -3.5000 eV
stabilisation D per electron: 1.1056 eV
stabilisation D per electron: 106.7 kJ/mol
stabilisation 2D of the pair: 2.2111 eV
gain 2R from neutral fragments: 7.2111 eV
carbon population: 1.6934 electrons
total lithium population: 0.3066 electrons
C-Li bond order: 0.4160 (no unit)
Li-Li bond order: 0.1022 (no unit)
C-Li resonance gain of the pair: 3.7442 eV
Li-Li resonance gain of the pair: 0.3066 eV
cost of moving charge to lithium: 1.8397 eV
D with t = 0, same gap: 0.9686 eV
D with t = 0, zero gap: 2.5981 eV
D with t kept, zero gap: 3.1458 eV
D of one C-Li contact, same gap: 0.3541 eV
three contacts over one, t = 0: 2.735 (no unit)
large-gap estimate 3b^2/Delta: 1.1250 eV
t at crossing of empty levels: 0.3541 eV
shared Li orbital, zero gap, t = 0, mean D: 2.2500 eV
lithium s-p splitting used: 2.0 eV
on-atom hybrid coupling: -0.50 eV
tetramer with hybrid mixing, mean D: 1.1224 eV
tetramer splitting of filled levels: 0.2355 eV
Wolfsberg-Helmholz factor: 1.75 (no unit)
C-Li overlap estimate: 0.286 (no unit)
Li-Li overlap estimate: 0.167 (no unit)
D with overlap included: 0.1500 eV
D with gap lowered by 2 eV: 1.5000 eV
D with gap raised by 2 eV: 0.8589 eV
rough C-Li distance: 0.23 nm
rough Li-Li distance: 0.25 nm
charge moved to each carbon: 0.6934 e
point-charge energy per methyllithium unit: -3.92 eV
success
```
